**Enthalpy and entropy in the Arrhenius analysis of trap emission**

The program tests $e=\sigma vN_c\exp(-\Delta G/kT)$, where $e$ is the emission rate, $\sigma$ the capture cross-section, $v$ the rms thermal speed, $N_c$ the effective density of band states and $\Delta G=\Delta H-T\Delta S$ the ionisation free energy. It asserts that emission and capture rates summed over vibronic transitions have the ratio required by detailed balance, and that their Arrhenius slope contains the enthalpy plus any activation energy of capture. It also asserts that enthalpies from mean energies and entropies from level probabilities agree with derivatives of the free energy. A simulated six-point measurement gives a slope energy of 0.5404 eV, equal to the model enthalpy at the mean peak temperature to the digits shown, while the free energy there is 0.4924 eV. The apparent cross-section is 9.56 times the true one, in agreement with $\exp(\Delta S/k)$. Control runs reduce this factor to 2 without mode softening, and to 1 when the degeneracies are also equal. The output also gives estimates of field-assisted tunnelling, mass drift, finite trap density and thermometer error.

## Program and output

```python
"""
Result under test: detailed balance for a trap and a non-degenerate band gives
    e = sigma v Nc exp(-G/kT),   G = H - T S,
so a plot of ln(e/T^2) against 1/T has slope -H/k (constant sigma) and gives
the apparent cross-section sigma exp(S/k).  An activated sigma adds its energy.
e: emission rate; sigma: capture cross-section; v: rms thermal speed;
Nc: effective density of band states; G, H, S: ionisation free energy,
enthalpy and entropy, electronic degeneracies included.
"Filled" = trap holds the electron; "empty" = electron is at the band edge.
Energies in eV, lengths in cm for sigma, v and Nc, temperatures in K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import minimize_scalar

Q = const.e
KB = const.k / Q
M0 = const.m_e

# Rough silicon parameters and round model-trap parameters
M_T, M_L, VALLEYS = 0.19, 0.92, 6
EPS_R = 11.7
DOPING = 2e14            # cm^-3
BENDING = 5.0            # V
BREAKDOWN = 0.3          # MV/cm, rough
E_EL = 0.55              # eV
SIGMA = 1e-15            # cm^2
MODES, HW_FILLED, HW_EMPTY = 8, 0.030, 0.024
G_FILLED, G_EMPTY = 1, 2
T_REF, T_USE = 250.0, 400.0
GATES = np.array([1, 2, 5, 10, 20, 50]) * 1e-3   # first gate, s
GATE_RATIO = 10.0

# ---------- band: density of states and thermal speed ----------
m_dos = (M_T**2 * M_L)**(1 / 3) * M0
m_speed = 3 / (2 / M_T + 1 / M_L) * M0


def band_density(T):
    return 2 * VALLEYS * (2 * np.pi * m_dos * const.k * T / const.h**2)**1.5 * 1e-6


def rms_speed(T):
    return np.sqrt(3 * const.k * T / m_speed) * 100


GAMMA = band_density(T_REF) * rms_speed(T_REF) / T_REF**2

kt_joule = const.k * T_REF
dos_factor = VALLEYS * np.sqrt(2) * m_dos**1.5 / (np.pi**2 * const.hbar**3)
dos_integral = quad(lambda x: np.sqrt(x) * np.exp(-x), 0, np.inf)[0]
nc_quadrature = dos_factor * kt_joule**1.5 * dos_integral * 1e-6
assert abs(nc_quadrature / band_density(T_REF) - 1) < 1e-6

nodes, weights = np.polynomial.hermite_e.hermegauss(60)
weights = weights / weights.sum()
ux, uy, uz = np.meshgrid(nodes, nodes, nodes, indexing="ij")
w3 = weights[:, None, None] * weights[None, :, None] * weights[None, None, :]
speed_sq = kt_joule / M0 * ((ux**2 + uy**2) / M_T + uz**2 / M_L)
rms_quadrature = np.sqrt(np.sum(w3 * speed_sq)) * 100
mean_speed = np.sum(w3 * np.sqrt(speed_sq)) * 100
assert abs(rms_quadrature / rms_speed(T_REF) - 1) < 1e-8

# ---------- detailed balance from golden-rule vibronic rates ----------
# One displaced and softened mode; total energy is conserved in each transition.
V_EL, V_FILLED, V_EMPTY, SHIFT = 0.20, 0.041, 0.031, 2.0
SIZE, N_FILLED, N_EMPTY = 200, 45, 70
off = np.sqrt(np.arange(1, SIZE + 2) / 2)
coordinate = np.diag(off, 1) + np.diag(off, -1)
coord_sq = (coordinate @ coordinate)[:SIZE, :SIZE]
coordinate = coordinate[:SIZE, :SIZE]
unit = np.eye(SIZE)
kinetic = V_FILLED * (np.diag(np.arange(SIZE) + 0.5) - coord_sq / 2)
potential = V_EMPTY**2 / V_FILLED / 2 * (
    coord_sq - 2 * SHIFT * coordinate + SHIFT**2 * unit)
levels, vectors = np.linalg.eigh(kinetic + potential)
empty_levels = levels[:N_EMPTY]
filled_levels = V_FILLED * (np.arange(N_FILLED) + 0.5)
overlap_sq = vectors[:N_FILLED, :N_EMPTY]**2
electron_energy = filled_levels[:, None] - empty_levels[None, :] - V_EL
coupling = overlap_sq * np.sqrt(np.maximum(electron_energy, 0))


def vibronic(T):
    """Emission rate, capture coefficient times Nc (same unit), enthalpy."""
    p = np.exp(-filled_levels / (KB * T))
    p /= p.sum()
    q = np.exp(-empty_levels / (KB * T))
    q /= q.sum()
    emit = G_EMPTY * np.sum(p[:, None] * coupling)
    boltzmann = np.exp(-electron_energy / (KB * T))
    capture = G_FILLED * np.sum(q[None, :] * coupling * boltzmann)
    return emit, capture, V_EL + q @ empty_levels - p @ filled_levels


def vibronic_free_energy(T):
    x_e, x_f = V_EMPTY / (2 * KB * T), V_FILLED / (2 * KB * T)
    return V_EL + KB * T * (np.log(np.sinh(x_e) / np.sinh(x_f))
                            - np.log(G_EMPTY / G_FILLED))


for T in (200.0, 250.0, 300.0, 400.0):
    emit, capture, _ = vibronic(T)
    predicted = np.exp(-vibronic_free_energy(T) / (KB * T))
    assert abs(emit / capture / predicted - 1) < 1e-7


def slope_energy(function, T):
    """-k d(function)/d(1/T) by central difference."""
    step = 1e-3 / T
    return -KB * (function(1 / (1 / T + step))
                  - function(1 / (1 / T - step))) / (2 * step)


vib_slope = slope_energy(lambda T: np.log(vibronic(T)[0] / T**2), T_REF)
# c Nc = sigma v Nc, and v Nc is proportional to T^2
vib_capture = slope_energy(lambda T: np.log(vibronic(T)[1] / T**2), T_REF)
vib_enthalpy = vibronic(T_REF)[2]
assert abs(vib_slope - vib_enthalpy - vib_capture) < 1e-6
vib_ratio = vibronic(T_REF)[0] / vibronic(T_REF)[1]
vib_formula = np.exp(-vibronic_free_energy(T_REF) / (KB * T_REF))

# ---------- thermodynamics of the worked trap ----------
ladder = np.arange(400) + 0.5


def mode(hw, T):
    """log partition sum, mean energy, entropy/k from level probabilities."""
    boltz = np.exp(-hw * ladder / (KB * T))
    total = boltz.sum()
    p = boltz / total
    used = p[p > 0]
    return np.log(total), hw * (p @ ladder), -np.sum(used * np.log(used))


def ionisation(T, hw_empty=HW_EMPTY, g_empty=G_EMPTY):
    """G, H in eV and S/k."""
    log_e, energy_e, entropy_e = mode(hw_empty, T)
    log_f, energy_f, entropy_f = mode(HW_FILLED, T)
    log_g = np.log(g_empty / G_FILLED)
    G = E_EL - KB * T * (MODES * (log_e - log_f) + log_g)
    H = E_EL + MODES * (energy_e - energy_f)
    return G, H, MODES * (entropy_e - entropy_f) + log_g


for T in (200.0, 250.0, 300.0, 400.0):
    G, H, S = ionisation(T)
    assert abs(G - H + KB * T * S) < 1e-10
    dG = (ionisation(T + 0.1)[0] - ionisation(T - 0.1)[0]) / 0.2
    assert abs(-dG / KB - S) < 1e-5
    assert abs(slope_energy(lambda t: -ionisation(t)[0] / (KB * t), T) - H) < 1e-6
S_classical = MODES * np.log(HW_FILLED / HW_EMPTY) + np.log(G_EMPTY / G_FILLED)
assert abs(ionisation(3000.0)[2] - S_classical) < 0.01


def emission(T, sigma=SIGMA, **trap):
    G = ionisation(T, **trap)[0]
    return sigma * rms_speed(T) * band_density(T) * np.exp(-G / (KB * T))


# ---------- simulated two-gate transient spectroscopy ----------
window_rates = np.log(GATE_RATIO) / (GATES * (GATE_RATIO - 1))


def spectroscopy(rate, trap_fraction=0.0, offset=0.0):
    """Peak temperatures, fitted energy, apparent cross-section."""
    peaks = []
    for t1 in GATES:
        def negative_signal(T):
            e = rate(T)
            a, b = np.exp(-e * t1), np.exp(-e * t1 * GATE_RATIO)
            if trap_fraction:
                return np.sqrt(1 - trap_fraction * a) - np.sqrt(1 - trap_fraction * b)
            return b - a
        grid = np.arange(170.0, 381.0, 10.0)
        best = grid[np.argmin([negative_signal(T) for T in grid])]
        found = minimize_scalar(negative_signal, bounds=(best - 10, best + 10),
                                method="bounded", options={"xatol": 1e-7})
        peaks.append(found.x)
    peaks = np.array(peaks)
    read = peaks + offset
    slope, intercept = np.polyfit(1 / read, np.log(window_rates / read**2), 1)
    return peaks, -KB * slope, np.exp(intercept) / GAMMA


peaks, H_fit, sigma_fit = spectroscopy(emission)
for T, wanted in zip(peaks, window_rates):
    assert abs(emission(T) / wanted - 1) < 1e-4
T_mid = 1 / np.mean(1 / peaks)
G_mid, H_mid, S_mid = ionisation(T_mid)
H_ends = sorted([ionisation(peaks.min())[1], ionisation(peaks.max())[1]])
assert H_ends[0] < H_fit < H_ends[1]
assert abs(H_fit - H_mid) < 5e-4
assert abs(sigma_fit / (SIGMA * np.exp(S_mid)) - 1) < 0.02
assert H_fit - G_mid > 0.02      # the slope is clearly not the free energy

# Controls: remove softening, then degeneracy as well
_, H_spin, sigma_spin = spectroscopy(lambda T: emission(T, hw_empty=HW_FILLED))
_, H_none, sigma_none = spectroscopy(
    lambda T: emission(T, hw_empty=HW_FILLED, g_empty=G_FILLED))
assert abs(sigma_spin / SIGMA - G_EMPTY / G_FILLED) < 1e-3
assert abs(sigma_none / SIGMA - 1) < 1e-3
assert abs(H_spin - E_EL) < 1e-5 and abs(H_none - E_EL) < 1e-5

# Activated capture, with the same cross-section at the reference temperature
E_CAP = 0.03
sigma_inf = SIGMA * np.exp(E_CAP / (KB * T_REF))
_, H_act, sigma_act = spectroscopy(
    lambda T: emission(T, sigma=sigma_inf * np.exp(-E_CAP / (KB * T))))
assert abs(H_act - H_mid - E_CAP) < 5e-4
assert abs(sigma_act / (sigma_inf * np.exp(S_mid)) - 1) < 0.02

# ---------- size of neglected effects ----------
permittivity = EPS_R * const.epsilon_0
field = np.sqrt(2 * Q * DOPING * 1e6 * BENDING / permittivity)   # V/m
coulomb_lowering = np.sqrt(Q * field / (np.pi * permittivity))   # eV


def tunnel_factor(T):
    """Thermal emission plus WKB tunnelling through a triangular barrier."""
    depth = np.linspace(0, ionisation(T)[0], 4001)
    action = (4 / 3 * np.sqrt(2 * M_T * M0) * (depth * Q)**1.5
              / (const.hbar * Q * field))
    return 1 + simpson(np.exp(depth / (KB * T) - action), x=depth) / (KB * T)


_, H_tun, sigma_tun = spectroscopy(lambda T: emission(T) * tunnel_factor(T))
MASS_DRIFT = 2e-4        # fractional rise of density-of-states mass per K, rough
_, H_mass, sigma_mass = spectroscopy(
    lambda T: emission(T) * (1 + MASS_DRIFT * (T - T_REF))**1.5)
TRAP_FRACTION = 0.05
_, H_dense, sigma_dense = spectroscopy(emission, trap_fraction=TRAP_FRACTION)
_, H_off, sigma_off = spectroscopy(emission, offset=1.0)
degeneracy = DOPING / (np.sqrt(8) * band_density(T_REF))

# ---------- use of the fitted line ----------
line_use = GAMMA * T_USE**2 * sigma_fit * np.exp(-H_fit / (KB * T_USE))
true_use = emission(T_USE)
no_entropy_use = GAMMA * T_USE**2 * SIGMA * np.exp(-H_fit / (KB * T_USE))
assert abs(line_use / true_use - 1) < 0.15
capture_time = 1 / (SIGMA * rms_speed(T_REF) * DOPING)
apparent_time = 1 / (sigma_fit * rms_speed(T_REF) * DOPING)

print(f"masses mt, ml (m0): {M_T}, {M_L}; valleys: {VALLEYS}")
print(f"doping: {DOPING:.1e} cm^-3; band bending: {BENDING} V; eps_r: {EPS_R}")
print(f"electronic energy: {E_EL} eV; true sigma: {SIGMA:.1e} cm^2")
print(f"modes: {MODES}; quanta filled, empty: {HW_FILLED}, {HW_EMPTY} eV")
print(f"degeneracy filled, empty: {G_FILLED}, {G_EMPTY}")
print(f"Nc at {T_REF:.0f} K: {band_density(T_REF):.3e} cm^-3")
print(f"rms speed at {T_REF:.0f} K: {rms_speed(T_REF):.3e} cm/s")
print(f"Gamma = v Nc/T^2: {GAMMA:.3e} cm^-2 s^-1 K^-2")
print(f"Vibronic test: E {V_EL}, quanta {V_FILLED}, {V_EMPTY} eV, shift {SHIFT}")
print(f"  e/(c Nc) from rates, from G: {vib_ratio:.6e}, {vib_formula:.6e}")
print(f"  slope energy: {vib_slope:.5f} eV; enthalpy: {vib_enthalpy:.5f} eV")
print(f"  capture activation: {vib_capture:.5f} eV")
print(f"Gate ratio t2/t1: {GATE_RATIO:.0f}")
for t1, r, T in zip(GATES, window_rates, peaks):
    print(f"  t1 {t1*1e3:4.0f} ms: rate {r:8.3f} s^-1, peak {T:.2f} K")
print(f"harmonic-mean peak temperature: {T_mid:.2f} K")
print(f"H there: {H_mid:.5f} eV; G there: {G_mid:.5f} eV")
print(f"S/k there: {S_mid:.4f}; exp(S/k): {np.exp(S_mid):.3f}")
print(f"classical S/k: {S_classical:.4f}")
print(f"H at lowest, highest peak: {H_ends[0]:.5f}, {H_ends[1]:.5f} eV")
print(f"fitted slope energy: {H_fit:.5f} eV")
print(f"apparent sigma: {sigma_fit:.3e} cm^2; over true: {sigma_fit/SIGMA:.3f}")
print(f"no softening: {H_spin:.5f} eV, sigma ratio {sigma_spin/SIGMA:.4f}")
print(f"no softening, equal g: {H_none:.5f} eV, ratio {sigma_none/SIGMA:.4f}")
print(f"activated capture {E_CAP} eV: slope {H_act:.5f} eV")
print(f"  apparent sigma over sigma({T_REF:.0f} K): {sigma_act/SIGMA:.2f}")
print(f"  sigma prefactor: {sigma_inf:.3e} cm^2")
print(f"capture time at {T_REF:.0f} K, true sigma: {capture_time*1e6:.4f} us")
print(f"  from apparent sigma: {apparent_time*1e6:.4f} us")
G300, H300, S300 = ionisation(300.0)
print(f"at 300 K: G {G300:.4f} eV, H {H300:.4f} eV, S/k {S300:.3f}")
print(f"emission at {T_USE:.0f} K, model: {true_use:.3e} s^-1")
print(f"  fitted line: {line_use:.3e}; true sigma with H: {no_entropy_use:.3e} s^-1")
print("Neglected effects (slope shift; factor on apparent sigma):")
for label, h, s in (("tunnelling at peak field", H_tun, sigma_tun),
                    (f"mass drift {MASS_DRIFT:.0e}/K", H_mass, sigma_mass),
                    (f"trap/doping {TRAP_FRACTION}", H_dense, sigma_dense),
                    ("thermometer +1 K", H_off, sigma_off)):
    print(f"  {label}: {(h-H_fit)*1e3:+.2f} meV; {s/sigma_fit:.3f}")
print(f"tunnelling rate factor at {T_REF:.0f} K: {tunnel_factor(T_REF):.3f}")
print(f"peak field: {field*1e-8:.4f} MV/cm; rough breakdown: {BREAKDOWN} MV/cm")
print(f"  field over breakdown: {field*1e-8/BREAKDOWN:.3f}")
print(f"Coulomb lowering if core were charged: {coulomb_lowering:.4f} eV")
print(f"band-degeneracy correction: {degeneracy:.1e}")
print(f"mean speed over rms speed: {mean_speed/rms_speed(T_REF):.3f}")
print("done: every assertion held")
```

It prints:

```
masses mt, ml (m0): 0.19, 0.92; valleys: 6
doping: 2.0e+14 cm^-3; band bending: 5.0 V; eps_r: 11.7
electronic energy: 0.55 eV; true sigma: 1.0e-15 cm^2
modes: 8; quanta filled, empty: 0.03, 0.024 eV
degeneracy filled, empty: 1, 2
Nc at 250 K: 2.087e+19 cm^-3
rms speed at 250 K: 2.098e+07 cm/s
Gamma = v Nc/T^2: 7.006e+21 cm^-2 s^-1 K^-2
Vibronic test: E 0.2, quanta 0.041, 0.031 eV, shift 2.0
  e/(c Nc) from rates, from G: 2.614908e-04, 2.614908e-04
  slope energy: 0.17967 eV; enthalpy: 0.19745 eV
  capture activation: -0.01779 eV
Gate ratio t2/t1: 10
  t1    1 ms: rate  255.843 s^-1, peak 265.28 K
  t1    2 ms: rate  127.921 s^-1, peak 258.29 K
  t1    5 ms: rate   51.169 s^-1, peak 249.58 K
  t1   10 ms: rate   25.584 s^-1, peak 243.36 K
  t1   20 ms: rate   12.792 s^-1, peak 237.42 K
  t1   50 ms: rate    5.117 s^-1, peak 229.99 K
harmonic-mean peak temperature: 246.74 K
H there: 0.54036 eV; G there: 0.49236 eV
S/k there: 2.2577; exp(S/k): 9.561
classical S/k: 2.4783
H at lowest, highest peak: 0.53974, 0.54097 eV
fitted slope energy: 0.54036 eV
apparent sigma: 9.564e-15 cm^2; over true: 9.564
no softening: 0.55000 eV, sigma ratio 2.0000
no softening, equal g: 0.55000 eV, ratio 1.0000
activated capture 0.03 eV: slope 0.57037 eV
  apparent sigma over sigma(250 K): 38.50
  sigma prefactor: 4.025e-15 cm^2
capture time at 250 K, true sigma: 0.2384 us
  from apparent sigma: 0.0249 us
at 300 K: G 0.4818 eV, H 0.5419 eV, S/k 2.325
emission at 400 K, model: 1.719e+06 s^-1
  fitted line: 1.667e+06; true sigma with H: 1.743e+05 s^-1
Neglected effects (slope shift; factor on apparent sigma):
  tunnelling at peak field: -7.45 meV; 0.971
  mass drift 2e-04/K: +1.58 meV; 1.076
  trap/doping 0.05: -0.00 meV; 1.008
  thermometer +1 K: +4.56 meV; 1.108
tunnelling rate factor at 250 K: 1.372
peak field: 0.0176 MV/cm; rough breakdown: 0.3 MV/cm
  field over breakdown: 0.059
Coulomb lowering if core were charged: 0.0294 eV
band-degeneracy correction: 3.4e-06
mean speed over rms speed: 0.907
done: every assertion held
```
